# Locating an oxide trap from its capture and emission times

## Question

I am stuck on an exercise about a single electron trap in the gate insulator of an n-channel transistor. The trap captures an electron from the channel after a mean time $\tau_c$ and emits it after a mean time $\tau_e$. At 300 K, $\ln(\tau_c/\tau_e)$ falls by 7.7 for each volt added to the gate. I am told to neglect changes of the surface potential and to find how deep the trap lies.

I suspect a Boltzmann factor, but $q/kT$ is about 38.7 per volt, which is five times too large. I also have three doubts:

1. The lattice relaxes when the trap captures an electron. Does the relaxation energy enter?
2. If the insulator is 3 nm of SiO2 under 2 nm of HfO2, which thickness do I use?
3. How safe is it to hold the surface potential fixed?

## Answer

The factor of five is the information you need. The trap level follows only part of the gate voltage, and that part tells you where the trap sits. The argument needs a relation between the two times and the trap level, and then a relation between the trap level and the gate voltage.

### From the times to the trap level

Let $E_F$ be the Fermi level of the channel. The source is grounded and the drain bias is small, so $E_F$ is fixed and the channel electrons are in equilibrium. Let $E_T$ be the thermodynamic level of the trap: the free energy needed to fill it, with lattice relaxation and any degeneracy factor included.

Consider one channel state of energy $E$. Let $w_c(E)$ be the capture rate when this state is full and the trap empty, and $w_e(E)$ the rate of the reverse transition. Detailed balance requires

$$\frac{w_e(E)}{w_c(E)}=e^{(E_T-E)/kT}.$$

If the trap level lies above the channel state, emission is the faster process, as it should be. With a density of states $D(E)$ and Fermi occupation $f(E)$, the total rates are

$$\frac1{\tau_c}=\int D\,f\,w_c\,dE,\qquad \frac1{\tau_e}=\int D\,(1-f)\,w_e\,dE .$$

The Fermi function obeys $1-f=f\,e^{(E-E_F)/kT}$. Insert this and the detailed-balance relation into the emission rate:

$$\frac1{\tau_e}=\int D\,f\,w_c\;e^{(E-E_F)/kT}\,e^{(E_T-E)/kT}\,dE .$$

The energy $E$ cancels in the exponents, and the remaining factor leaves the integral:

$$\frac1{\tau_e}=\frac{e^{(E_T-E_F)/kT}}{\tau_c}
\quad\Longrightarrow\quad
\ln\frac{\tau_c}{\tau_e}=\frac{E_T-E_F}{kT}.\tag{1}$$

This settles your first doubt. As an illustration, take Marcus rates with relaxation energy $\lambda$ and $d=E_T-E$:

$$w_c\propto e^{-(\lambda+d)^2/4\lambda kT},\qquad w_e\propto e^{-(\lambda-d)^2/4\lambda kT}.$$

Both depend strongly on $\lambda$, but the logarithm of their ratio is

$$\frac{(\lambda+d)^2-(\lambda-d)^2}{4\lambda kT}=\frac{4\lambda d}{4\lambda kT}=\frac d{kT}.$$

Relaxation therefore changes each time separately and drops out of the ratio, apart from its constant contribution to $E_T$.

### From the trap level to the gate voltage

Measure depth $x$ from the channel interface, and let the insulator have total thickness $t$ and permittivity $\varepsilon(x)$. I assume that no other charge in the insulator changes with bias. A small change of gate voltage then changes the displacement by the same amount $\delta D$ everywhere in the insulator, and the voltage across a slice $dx$ changes by $\delta D\,dx/\varepsilon$. The fraction of the change in oxide voltage $V_{ox}$ that falls between channel and trap is

$$u=\frac{\int_0^x dx'/\varepsilon(x')}{\int_0^t dx'/\varepsilon(x')}.\tag{2}$$

For one uniform layer the permittivity cancels and $u=x/t$.

The gate is a metal, so the gate voltage is shared between the flat-band voltage, the surface potential and the oxide:

$$V_G=V_{FB}+\psi_s+V_{ox}.$$

An electron has charge $-q$, so a more positive potential lowers its energy:

$$\delta E_T=-q\,(\delta\psi_s+u\,\delta V_{ox}).$$

Define $s=d\psi_s/dV_G$. Since $V_{FB}$ is constant, $dV_{ox}/dV_G=1-s$. Equation (1) then gives

$$\frac{d}{dV_G}\ln\frac{\tau_c}{\tau_e}=-\frac q{kT}\,\bigl[s+u(1-s)\bigr].\tag{3}$$

Your exercise sets $s=0$, so

$$u=\frac{kT}q\left|\frac{d\ln(\tau_c/\tau_e)}{dV_G}\right|
=0.025852\ \text{V}\times7.7\ \text{V}^{-1}=0.199 .$$

**In a uniform oxide the trap lies at 20 percent of the thickness, measured from the channel.** Rounding in the slope, $\pm0.05$ per volt, moves $u$ by only 0.0013.

### Sign, limits and occupation

With $s=0$, a trap at the channel interface has zero slope, because its level moves with the channel. As $u$ approaches 1, the slope approaches the full $-38.7$ per volt that you first tried.

The sign also carries information. Suppose the trap exchanged electrons with the gate alone. Equation (1) would then contain the gate Fermi level, which moves by $-q\,\delta V_G$. For $s=0$,

$$\delta(E_T-E_{F,\text{gate}})=-qu\,\delta V_G+q\,\delta V_G=q(1-u)\,\delta V_G ,$$

and the slope would be positive. Your negative slope fits exchange with the channel.

The ratio of times also fixes the mean occupation, which is what matters for bias instability. The trap is full for a fraction

$$P=\frac{\tau_e}{\tau_c+\tau_e}=\frac1{1+\tau_c/\tau_e}$$

of the time. Raising the gate by 0.1 V multiplies $\tau_c/\tau_e$ by $e^{-0.77}=0.463$. A trap that was full half the time is then full for $1/1.463=68$ percent of it. More negative charge sits in the insulator on average, which raises the threshold voltage.

### Which thickness in a high-k stack?

Equation (2) counts thickness divided by permittivity. The total is conveniently expressed as an equivalent oxide thickness (EOT), the thickness of SiO2 with the same capacitance. With relative permittivities 3.9 for SiO2 and 20 for HfO2,

$$t_{EOT}=3.0\ \text{nm}+\frac{3.9}{20}\times2.0\ \text{nm}=3.39\ \text{nm}.$$

The SiO2 next to the channel takes $3.0/3.39=0.885$ of the oxide voltage. Your value of $u$ is smaller, so the trap is in the SiO2, where physical and equivalent depth agree:

$$x=0.199\times3.39\ \text{nm}=0.675\ \text{nm}=6.75\ \text{Å}.$$

This is 13.5 percent of the physical 5.0 nm. A trap at 20 percent of the physical thickness would sit at 1.0 nm, with $u=1.0/3.39=0.295$ and a slope of $-11.4$ per volt. So "20 percent of the oxide thickness" holds for a stack if the thickness means EOT.

Had $u$ exceeded 0.885, the trap would have been in the HfO2. The equivalent depth beyond the SiO2 must then be stretched by the permittivity ratio:

$$x=3.0\ \text{nm}+\frac{20}{3.9}\,(u\,t_{EOT}-3.0\ \text{nm}).$$

### How safe is a fixed surface potential?

Call the value found with $s=0$ the apparent fraction, $u_{app}=0.199$. By equation (3), $u_{app}=s+u(1-s)$, so

$$u=\frac{u_{app}-s}{1-s},\qquad u_{app}-u=s(1-u).\tag{4}$$

For $0<s<1$ and $u<1$ the difference is positive: neglecting the surface potential places the trap too deep. To first order in $s$, the overestimate relative to $u_{app}$ is $s(1-u_{app})/u_{app}\approx4s$. A surface potential that takes 5 percent of each added volt thus costs about 20 percent of the apparent depth, which overstates the true depth by about 27 percent. The shallower the trap, the worse this becomes.

To size $s$, let $Q$ be the magnitude of the silicon charge per area, $C_{ox}=\varepsilon_{ox}/t_{EOT}$ and $C_{si}=dQ/d\psi_s$. Gate and silicon charge change together, so $C_{ox}\,\delta V_{ox}=C_{si}\,\delta\psi_s$. Then

$$s=\frac{\delta\psi_s}{\delta\psi_s+\delta V_{ox}}=\frac{C_{ox}}{C_{ox}+C_{si}}.$$

I take $N=5\times10^{12}$ cm⁻² inversion electrons and an acceptor density $N_A=3\times10^{17}$ cm⁻³, and an intrinsic density $n_i=10^{10}$ cm⁻³. For the band bending across the depletion layer I use the textbook strong-inversion value $\psi_d=(2kT/q)\ln(N_A/n_i)=0.89$ V, so the depletion charge density is $N_d=\sqrt{2\varepsilon_{si}N_A\psi_d/q}=1.86\times10^{12}$ cm⁻². With confined electrons at this density the bending is nearer 1.0 V, which would raise $N_d$ by about 7 percent. The oxide capacitance is $C_{ox}=1.019$ µF/cm².

**Classical electrons.** With $y=q\psi_s/kT$ and intrinsic density $n_i$, multiplying Poisson's equation by the field and integrating from the neutral bulk to the surface gives, for Boltzmann carriers,

$$Q^2=2\varepsilon_{si}kTN_A\Bigl[e^{-y}+y-1+\frac{n_i^2}{N_A^2}(e^{y}-y-1)\Bigr].$$

Its derivative at $Q=q(N+N_d)$ is $C_{si}=19.5$ µF/cm². Hence $s=1.019/(1.019+19.51)=0.050$, and equation (4) gives $u=0.157$ and a depth of 0.53 nm. Boltzmann statistics are stretched here, because they put the electron density at the surface at nearly five times the effective density of states of the conduction band (about three times with Fermi-Dirac statistics). Fermi-Dirac statistics, still without confinement, give $s\approx0.073$ and a depth of about 0.46 nm.

**Confined electrons.** The inversion layer is thin enough for its energy levels to matter. For an estimate, put all electrons in one subband with wave function proportional to $z\,e^{-bz/2}$, where $z$ is the depth into the silicon. Three energies per electron are needed:

- The kinetic energy is $\hbar^2b^2/8m$, with $m=0.916\,m_0$.
- The mean depth is $3/b$, so the nearly uniform depletion field contributes $3q^2N_d/\varepsilon_{si}b$.
- The fraction of electrons beyond $z$ is $R=e^{-bz}(1+bz+b^2z^2/2)$. Their field is $qNR/\varepsilon_{si}$, and integration by parts gives a mean potential energy $(q^2N/\varepsilon_{si})\int_0^\infty R^2dz=33q^2N/16\varepsilon_{si}b$.

The total energy counts each electron pair once, so the last term is halved when $b$ is chosen. Setting the derivative to zero,

$$\frac{\hbar^2b}{4m}=\frac{q^2}{\varepsilon_{si}b^2}\Bigl(3N_d+\frac{33N}{32}\Bigr)
\;\Longrightarrow\;
b^3=\frac{12mq^2}{\varepsilon_{si}\hbar^2}\Bigl(N_d+\frac{11N}{32}\Bigr).$$

The subband energy $E_0$, measured from the band edge at the interface, contains the full potential term:

$$E_0=\frac{\hbar^2b^2}{8m}+\frac{q^2}{\varepsilon_{si}b}\Bigl(3N_d+\frac{33N}{16}\Bigr).$$

Two valleys with in-plane mass $m_\parallel=0.19\,m_0$ hold $N=N_c\ln(1+e^{(E_F-E_0-E_c)/kT})$ electrons, where $N_c=2m_\parallel kT/\pi\hbar^2$ and $E_c$ is the band edge at the interface. Solving for the Fermi level,

$$q\psi_s=\text{const}+E_0+kT\ln\bigl(e^{N/N_c}-1\bigr).$$

I differentiate this with respect to $N$ at fixed $N_d$ and use $dV_{ox}/dN=q/C_{ox}$. The result is $s=0.131$, which corresponds to $C_{si}=C_{ox}(1-s)/s\approx6.8$ µF/cm², about a third of the classical value. Equation (4) now gives

$$u=\frac{0.1991-0.1306}{1-0.1306}=0.079,\qquad x\approx0.27\ \text{nm}.$$

This estimate leaves out higher subbands, which hold about 30 percent of the electrons at 300 K, and the response of the depletion charge. A self-consistent solution with many subbands includes both and gives nearly the same result, $s\approx0.129$ and a depth of 0.27 nm. All these numbers treat the interface as a hard wall. Letting the wave functions penetrate the SiO2 (barrier 3.1 eV, oxide mass $0.5\,m_0$) lowers $s$ to about 0.12 and moves the depth to about 0.30 nm. So the neglected term can be as large as the depth you are trying to find.

### Smaller effects

Take a trap that is neutral when empty. The trapped electron is then attracted by its image in the channel. For a rough estimate, place a metallic image plane at the mean electron depth, 1.5 nm into the silicon, and replace that silicon by SiO2 of equal capacitance, which is $1.5\times3.9/11.7=0.5$ nm thick. The plane then lies $a=0.675+0.5\approx1.18$ nm from the trap, and the image energy is $-q^2/(16\pi\varepsilon_{ox}a)\approx-0.08$ eV. Higher gate voltage pulls that plane closer and lowers the trap level a little further. In this rough model, with the trap held at 0.675 nm, the effect adds 0.006 to the apparent $u$, or 3 percent of it. Equal capacitance is exact only for uniform fields. Solving the electrostatics of a point charge in the actual layers, with the same image plane, gives about $-0.10$ eV and a contribution of about 0.003. For a trap at 0.27 nm this contribution grows to about 0.004. A metallic plane, however, leaves out that the channel electrons screen better as their density rises. Giving the inversion layer its finite thickness and density of states raises the two contributions to about 0.005 and 0.009. The second is some 11 percent of the $u=0.079$ found there, but still far below the surface-potential term $s(1-u)\approx0.12$. For a trap that is positive when empty, the image contribution has the opposite sign. A 10 K error in temperature changes $u$ by 0.007.

Exchange with the gate can be compared with exchange with the channel through the tunnelling factors $e^{-2\kappa\ell}$, where $\ell$ is the SiO2 path and $\kappa=\sqrt{2m_t\Phi}/\hbar$. Take equal prefactors, a flat barrier $\Phi=3.1$ eV, a mass $m_t=0.4\,m_0$ and transparent HfO2. The paths are 2.325 nm and 0.675 nm, and the ratio is about $10^{-8}$. Treating HfO2 as transparent overstates gate exchange, but a flat barrier understates it, because the field tilts the barrier down towards the gate. With the field of 3.2 MV/cm found for this device, the same estimate gives about $10^{-7}$, which is still negligible. The flat-barrier number is therefore an estimate and not a strict upper bound, although the output below labels it as one.

### Beside a real transistor

The stack resembles a thick-oxide input/output transistor in a hafnia-gate process. Its thicknesses, permittivities and doping are rough typical values. The field in the SiO2 is 3.2 MV/cm, well below a rough breakdown field of 10 MV/cm. The assumption that such a device breaks most seriously, among those sized here, is the fixed surface potential: it moves the depth from 0.675 nm to about 0.5 nm for electrons without confinement and to roughly 0.27 nm in the one-subband estimate. A thinner EOT raises $C_{ox}$, and at the same silicon charge that makes $s$ larger still. In a very small device, the potential near the trap may also differ from the average used here, which I have not sized.

For the exercise as set, answer 20 percent of the oxide thickness. For a measured device, find $s$ at the bias used and apply equation (4) before quoting a depth. The numerical output below lists the main values used here.

## Computed results

```
temperature: 300 K
thermal voltage kT/q: 25.852 mV
given slope of ln(tau_c/tau_e): -7.7 per V
voltage fraction u, surface potential fixed: 0.1991
ratio tau_c/tau_e multiplied, per +0.1 V: 0.463
computed slope, uniform layer, trap at 20 percent: -7.736 per V
SiO2 thickness: 3.0 nm; HfO2 thickness: 2.0 nm
relative permittivity SiO2, HfO2, Si: 3.9, 20.0, 11.7
physical thickness: 5.00 nm
equivalent oxide thickness: 3.390 nm
trap depth from channel: 0.675 nm = 6.75 angstrom
trap depth / physical thickness: 0.1350
stack slope, trap at 20 percent physical: -11.41 per V
acceptor density: 3.0e+17 cm^-3
intrinsic density used: 1.0e+10 cm^-3
inversion density: 5.00e+12 cm^-2
depletion density: 1.86e+12 cm^-2
oxide capacitance: 1.019 uF/cm2
classical silicon capacitance: 19.51 uF/cm2
field in SiO2: 3.18 MV/cm
oxide voltage: 1.079 V
s = dpsi_s/dVG, classical: 0.0496
corrected fraction, classical: 0.1572
corrected depth, classical: 0.533 nm
electron centroid, one-subband estimate: 1.501 nm
s = dpsi_s/dVG, one-subband estimate: 0.1306
corrected fraction, one-subband estimate: 0.0787
corrected depth, one-subband: 0.267 nm
image energy of trapped electron: -0.0785 eV
image-energy contribution to apparent u: 0.0059
change of u for a 10 K temperature error: 0.0066
change of u for a slope error of 0.05 per V: 0.0013
tunnel barrier: 3.1 eV; tunnel mass: 0.4 m0
log10 of gate/channel exchange, upper bound: -8.2
```
